# Margin comments on the soft-mode threshold of the p4g clock reconstruction

**1. Premises and conventions.** The top layer of an fcc(100) metal is a square lattice with nearest-neighbour distance $a$. Adatoms fill every second fourfold hollow in a c(2×2) pattern, so there is one adatom for every two top-layer metal atoms. The model rests on five premises.

- Deeper metal layers are rigid, and the adatoms keep their height, except where comment 11 releases it.
- The metal's own energy has the (1×1) period of the clean layer. It is harmonic, and it costs $\tfrac12K\delta^2$ per top-layer atom, with $K>0$, when all these atoms shift by $\delta$ in the clock pattern of comment 2.
- An adatom interacts with each of its four nearest top-layer atoms through a smooth central pair energy. At fixed height this is a function $\phi(r)$ of the in-plane distance $r$. Interactions with more distant top-layer atoms are left out.
- The undistorted distance is $r_0=a/\sqrt2$. There $F=-\phi'(r_0)$ is the in-plane force, positive for repulsion, and $k=\phi''(r_0)$ is the radial curvature.
- Temperature is zero, so the stable state minimises the energy.

All energies $E$ are per top-layer metal atom and are measured from $\delta=0$.

**2. Which way does each atom move?** Put the metal atoms at $a(m,n)$ with integer $m,n$, and the adatoms at $a(m+\tfrac12,n+\tfrac12)$ with $m+n$ even. Each metal atom then lies midway between two adatoms. The line through them runs along $(1,1)$ if $m+n$ is even and along $(1,-1)$ if $m+n$ is odd. Both cases are covered by the direction $(1,(-1)^{m+n})$.

The clock pattern is

$$\mathbf u_{mn}=\frac{\delta}{\sqrt2}\big((-1)^n,\,-(-1)^m\big).$$

Its scalar product with the line direction is proportional to $(-1)^n-(-1)^m(-1)^{m+n}=0$. Every metal atom therefore moves at right angles to the line joining its two adatoms.

Around the adatom at $a(\tfrac12,\tfrac12)$, the four corners $(0,0),(1,0),(1,1),(0,1)$ move along $(1,-1),(1,1),(-1,1),(-1,-1)$. This is a counterclockwise turn. A metal atom that moves counterclockwise about one of its adatoms moves clockwise about the other, so neighbouring filled squares turn in opposite senses.

**3. Why does the repulsion not simply push the metal atoms outward?** At $\delta=0$ the two adatoms beside a metal atom push with equal and opposite forces, so the undistorted layer is in equilibrium for any $F$.

At finite $\delta$, the perpendicular bisector between the two adatoms is a mirror line of the pattern. For the atom at the origin this mirror sends $(x,y)$ to $(-y,-x)$, and inserting $\mathbf u_{mn}$ shows that the pattern maps onto itself. The atom lies on the mirror line, so it feels no force across it. Its shift remains tangential at every amplitude.

The adatom also remains in place in the plane. Its four neighbours are equally far away in directions a quarter-turn apart, so their in-plane forces cancel. Since the adatoms do not move, their energy with one another and with the rigid deeper layers is constant.

**4. Where does the factor 2 come from?** An adatom has four metal neighbours, and there is half an adatom per metal atom. That gives two adatom–metal pairs per metal atom. Each pair contains one metal atom, so nothing is counted twice.

For the metal atom at the origin, the squared distance to the adatom at $a(\tfrac12,\tfrac12)$ is

$$\Big(\frac a2-\frac{\delta}{\sqrt2}\Big)^2+\Big(\frac a2+\frac{\delta}{\sqrt2}\Big)^2=\frac{a^2}{2}+\delta^2=r_0^2+\delta^2 .$$

The opposite adatom gives the same two squares in exchanged order. Both distances thus grow to $r=\sqrt{r_0^2+\delta^2}$, and

$$E(\delta)=\tfrac12K\delta^2+2\left[\phi\!\left(\sqrt{r_0^2+\delta^2}\right)-\phi(r_0)\right].$$

**5. How can a force change a stiffness?** The distance has no term linear in $\delta$:

$$r-r_0=\frac{\delta^2}{2r_0}+O(\delta^4).$$

The first-order change of the pair energy, $-F(r-r_0)$, is therefore already quadratic in $\delta$. The curvature term $\tfrac12k(r-r_0)^2$ is of order $\delta^4$. Collecting the quadratic terms gives

$$E=\tfrac12K\delta^2-2F\,\frac{\delta^2}{2r_0}+O(\delta^4)=\tfrac12\Big(K-\frac{2F}{r_0}\Big)\delta^2+O(\delta^4).$$

The effective stiffness and its zero are

$$K_{\rm eff}=K-\frac{2F}{r_0},\qquad F_c=\frac{Kr_0}{2}.$$

Repulsion lowers the stiffness because a sideways shift lengthens both pairs. With attraction, $F<0$, the same term raises it.

**6. Which force enters if the adatom sits above the metal plane?** Let the height difference be $z$ and the pair energy $V(R)$ with $R=\sqrt{r^2+z^2}$. At fixed height $\phi(r)=V(R)$, so the chain rule gives

$$F=-V'(R_0)\,\frac{r_0}{R_0},\qquad R_0=\sqrt{r_0^2+z^2}.$$

The $F$ in the threshold is thus the in-plane component of the pair force, and it is divided by the in-plane distance $r_0$. Equivalently, $F/r_0=-V'(R_0)/R_0$ is the full pair force divided by the full pair distance. Mixing the full force with the in-plane distance would give a wrong threshold when $z\neq0$.

**7. At which point of the zone does the mode lie?** The $x$ component of $\mathbf u_{mn}$ alternates along $y$, and the $y$ component alternates along $x$. The pattern therefore combines two transverse waves with wavevectors $(0,\pi/a)$ and $(\pi/a,0)$. In the zone of the (1×1) lattice these are two edge midpoints, $\bar X$.

The c(2×2) layer has the primitive reciprocal vectors $(\pi/a)(1,1)$ and $(\pi/a)(1,-1)$. The two wavevectors differ by the second of these, so they are one and the same point of the c(2×2) zone. That point is half the sum of the two reciprocal vectors, which is the zone corner. Since $\mathbf u_{mn}$ repeats after $2a$ along $x$ and along $y$, the distorted layer has a (2×2) cell.

**8. Is the clock pattern a normal mode?** In the harmonic energy, patterns of different wavevector do not mix. At the zone corner, symmetry operations about an adatom separate the clock from every other pattern. A quarter-turn leaves the clock unchanged, and a mirror through the adatom and a neighbouring metal atom reverses it. The other patterns at this wavevector behave differently:

- Breathing of the filled squares is unchanged by the mirror.
- The two remaining in-plane metal patterns, in which adjacent corners move radially in and out or tangentially in opposite senses, are reversed by a quarter-turn.
- In-plane adatom shifts and vertical metal shifts are reversed by a half-turn.
- Vertical adatom shifts are unchanged by the mirror.

A cross term between the clock and any of these would change sign under an operation that leaves the energy unchanged, so it vanishes. The clock is a normal mode. All metal atoms, of mass $M$, move with the same amplitude and the adatoms rest, so

$$M\omega^2=K-\frac{2F}{r_0}.$$

The frequency falls to zero as $F$ rises to $F_c$. For $F>F_c$ the undistorted layer is unstable.

**9. Does the same threshold hold if the empty squares turn?** Shifting the metal pattern by one lattice vector $a$ along $x$, with the adatoms left in place, makes the empty squares turn. By the (1×1) premise the metal's own stiffness is again $K$. Each metal atom now moves along the line joining its adatoms, which shortens one distance to $r_0-\delta$ and lengthens the other to $r_0+\delta$. The energy is

$$\tfrac12K\delta^2+\phi(r_0+\delta)+\phi(r_0-\delta)-2\phi(r_0)=\tfrac12(K+2k)\delta^2+O(\delta^4).$$

The force cancels and the curvature $k$ takes its place. The threshold $F_c=Kr_0/2$ therefore belongs to the rotation of the filled squares. The metal atoms alone form the same pattern in both cases, up to a translation, so their positions do not tell which threshold applies. The position of the adatoms does.

**10. Why is the onset continuous?** A negative stiffness shows that $\delta=0$ is unstable, but the quartic term decides how the new minimum appears. With $s=\delta^2$ and $r=\sqrt{r_0^2+s}$,

$$\frac{d\phi}{ds}=\frac{\phi'}{2r},\qquad \frac{d^2\phi}{ds^2}=\frac{1}{4r^2}\Big(\phi''-\frac{\phi'}{r}\Big).$$

Two pairs, each with the Taylor factor $\tfrac12$, give

$$E=\tfrac12K_{\rm eff}\,\delta^2+C\delta^4+O(\delta^6),\qquad C=\frac{1}{4r_0^2}\Big(k+\frac{F}{r_0}\Big).$$

At threshold $F/r_0=K/2$, so $C=(K+2k)/(8r_0^2)$. If $K+2k>0$, a minimum branches off at zero amplitude and grows continuously. If $K+2k<0$, both terms are negative just above threshold and no minimum of small amplitude exists there. Continuity is thus a second condition, separate from $F>F_c$.

**11. What changes if the adatom height relaxes?** Let all adatoms start at their equilibrium height and rise by $\eta$. The lowest terms added to the energy are $\tfrac12\kappa\eta^2+g\eta\delta^2$, with $\kappa>0$ the height stiffness per metal atom and $g$ a coupling constant. A term $\eta\delta$ is absent because $E$ is even in $\delta$. Minimising over $\eta$ gives $\eta=-g\delta^2/\kappa$ and the energy $-g^2\delta^4/(2\kappa)$.

The threshold is unchanged, since this energy is quartic. The condition for a continuous onset tightens to $C>g^2/(2\kappa)$. The remaining comments return to fixed height.

**12. How large is the rotation?** Take the pair force to be linear in distance over the range used:

$$\phi(r)=\phi(r_0)-F(r-r_0)+\tfrac12k(r-r_0)^2,\qquad K+2k>0.$$

Let $x=r-r_0\ge0$. Then $\delta^2=r^2-r_0^2=2r_0x+x^2$, and the energy becomes a parabola in $x$:

$$E=(Kr_0-2F)\,x+\tfrac12(K+2k)\,x^2 .$$

For $F\le F_c$ its lowest value on $x\ge0$ is at $x=0$, the undistorted layer. For $F>F_c$ it is at

$$x_*=\frac{2(F-F_c)}{K+2k},\qquad \delta_*=\sqrt{2r_0x_*+x_*^2},\qquad E_*=-\frac{2(F-F_c)^2}{K+2k}.$$

Since $x_*$ grows continuously from zero, so does $\delta_*$. Just above threshold

$$\delta_*^2\simeq\frac{4r_0(F-F_c)}{K+2k},$$

which is a square-root onset. The two signs of $\delta$ have equal energy and correspond to the two senses of rotation. The line from an adatom to its metal neighbour turns by $\theta=\arctan(\delta_*/r_0)$.

**13. Does the stiffness recover in the clock phase?** At the new minimum $dE/dx=0$, so the second derivative with respect to $\delta$ keeps the single term $(K+2k)(dx/d\delta)^2$. With $dx/d\delta=\delta/r$ this gives

$$E''(\delta_*)=(K+2k)\,\frac{\delta_*^2}{(r_0+x_*)^2}.$$

Near threshold it tends to $4(F-F_c)/r_0=-2K_{\rm eff}$. The stiffness therefore rises from zero on the clock side, twice as steeply as it fell on the undistorted side.

**14. Numerical illustration: a (2×2)p4g adatom layer on a model fcc(100) metal.** The filled squares turn by premise, and the linear force law of comment 12 holds. All input values are assumed parameters of the model: $a=$ 2.7 Å, $K=$ 4 eV/Å², $k=$ 8 eV/Å², and two repulsive forces, 3.5 eV/Å and 4.2 eV/Å.

The in-plane distance is $r_0=a/\sqrt2=$ 1.91 Å, and the threshold is $F_c=Kr_0/2=$ 3.82 eV/Å. The two forces lie on either side of it.

- At the smaller force, $K_{\rm eff}=$ 0.334 eV/Å². The layer stays undistorted, and the clock frequency is 0.289 times its value at $F=0$.
- At the larger force, $K_{\rm eff}=$ −0.400 eV/Å², and the layer reconstructs. The distances lengthen by $x_*=$ 0.0382 Å, while the metal atoms shift sideways by $\delta_*=$ 0.384 Å. The rotation angle is $\theta=$ 11.4 degrees, and the energy gain is $-E_*=$ 14.6 meV per top-layer metal atom.

At the larger force the sideways shift is $\delta_*/x_*=\sqrt{1+2r_0/x_*}=$ 10.1 times the lengthening.